**Columnar percolation: Weibull slope against the number of cells to be spanned**

The model has \(N\) columns of \(n\) cells; a cell is defective with probability \(\lambda=1-e^{-u}\), where \(u=(t/\tau)^\alpha\) is the mean number of defects per cell, and breakdown occurs when one column is fully defective. The local Weibull slope is \(\beta=\alpha n\,\kappa(x)\,g(\lambda)\), with \(x=\lambda^n\), \(g(\lambda)=-(1-\lambda)\ln(1-\lambda)/\lambda\) and \(\kappa(x)=1/g(x)\). The program asserts that the failure law agrees with defects thrown at random into cells, and that the slope formula agrees with finite differences of the hazard. It also asserts the failure-time formula, the area law, the sparse and thick limits, and strict growth of the slope for \(n\) from 1 to 60 at several values of \(N\) and failed fraction. For \(n=10\), \(N=10^6\) and \(\alpha=0.4\) the output gives a slope of 3.45 at 63.2 % failed, against \(n\alpha=4\). Lattice simulations with face contact between cells show that the growth from \(n=5\) to \(n=10\) persists when paths may wind, with a shorter life than straight columns give at \(n=10\). A spacing scatter of 0.5 nm between devices lowers the slope of the population to about 1.5 if \(n\) is allowed to vary continuously with the spacing; the value depends on this treatment, since the scatter is only a quarter of a cell.

## Program and output

```python
"""Columnar percolation model of dielectric breakdown.

N columns of n cells; mean defects per cell u = (t/tau)**alpha.
Cell defective with probability lam = 1 - exp(-u).
Breakdown: some column has all n cells defective, so
    F = 1 - (1 - lam**n)**N,   H = -ln(1 - F).
Result under test: the local Weibull slope d ln H / d ln t is
    beta = alpha * n * kappa(x) * g(lam),   x = lam**n,
    kappa = x / ((1-x) * (-ln(1-x))),
    g = -(1-lam) * ln(1-lam) / lam,
and at fixed F, N, alpha it increases strictly with n.
"""
import numpy as np
from scipy import constants, ndimage
from scipy.optimize import brentq

rng = np.random.default_rng(12345)

# Example: rough low-k line-to-line structure under stress
cell = 2.0            # nm
spacing = 20.0        # nm
line_length = 1.0e5   # nm
line_height = 40.0    # nm
alpha = 0.4
tau = 1.0e5           # s, time to one defect per cell on average
voltage = 10.0        # V
temperature = 398.0   # K
n_cells = int(round(spacing / cell))
N_cols = line_length * line_height / cell**2
F63 = 1 - np.exp(-1.0)


def hazard(t, n, N, scale=tau, u_initial=0.0):
    """Cumulative hazard H(t), from the definition of the model."""
    u = u_initial + (t / scale)**alpha
    log_lam = np.log(-np.expm1(-u))
    return -N * np.log1p(-np.exp(n * log_lam))


def numeric_slope(function, t, step=1e-4):
    """Central difference of ln(function) against ln t."""
    up = np.log(function(t * np.exp(step)))
    down = np.log(function(t * np.exp(-step)))
    return (up - down) / (2 * step)


def column_probability(F, N):
    return -np.expm1(np.log1p(-F) / N)


def quantile(F, n, N):
    """Time at which a fraction F has failed (derived formula)."""
    lam = column_probability(F, N)**(1.0 / n)
    return tau * (-np.log1p(-lam))**(1 / alpha)


def g_factor(lam):
    return -(1 - lam) * np.log1p(-lam) / lam


def slope_formula(F, n, N):
    x = column_probability(F, N)
    kappa = x / ((1 - x) * (-np.log1p(-x)))
    return alpha * n * kappa * g_factor(x**(1.0 / n))


# Test: throw defects at random into the cells of many devices
devices, cols, depth, mean_u = 6000, 100, 3, 0.25
total = devices * cols * depth
thrown = rng.poisson(mean_u * total)
hits = np.bincount(rng.integers(0, total, thrown), minlength=total)
full = (hits.reshape(devices, cols, depth) > 0).all(axis=2)
F_sim = full.any(axis=1).mean()
F_law = -np.expm1(-hazard(tau * mean_u**(1 / alpha), depth, cols))
F_err = np.sqrt(F_law * (1 - F_law) / devices)
assert abs(F_sim - F_law) < 4 * F_err

# Test: quantile by root finding, slope by finite differences
# (the earliest root, one cell and 1 ppm, lies near ln(t/tau) = -69)
for n in (1, 3, 10, 20):
    for F in (1e-6, F63):
        target = np.log(-np.log1p(-F))
        root = brentq(lambda y: np.log(hazard(
            tau * np.exp(y), n, N_cols)) - target, -75, 3, xtol=1e-12)
        t_F = quantile(F, n, N_cols)
        assert abs(tau * np.exp(root) / t_F - 1) < 1e-6
        fd = numeric_slope(lambda t: hazard(t, n, N_cols), t_F)
        assert abs(fd / slope_formula(F, n, N_cols) - 1) < 1e-5

# Test: small devices, where kappa differs clearly from one
for N in (1, 4):
    t_F = quantile(0.5, 5, N)
    fd = numeric_slope(lambda t: hazard(t, 5, N), t_F)
    assert abs(fd / slope_formula(0.5, 5, N) - 1) < 1e-5

# Test: strict growth with n, using finite-difference slopes
n_list = np.arange(1, 61)
for N in (1, 10, 1e6, 1e12):
    for F in (1e-6, F63, 0.99):
        t_F = quantile(F, n_list, N)
        fd = numeric_slope(lambda t: hazard(t, n_list, N), t_F)
        assert np.all(np.diff(fd) > 0)

# Test: the inequality between means that underlies the growth
lam_grid = np.linspace(0.001, 0.999, 999)
mean_a = (1 - lam_grid) / (-np.log(lam_grid))
mean_b = lam_grid / (-np.log1p(-lam_grid))
assert np.all(mean_a > np.sqrt(lam_grid))
assert np.all(mean_b > np.sqrt(1 - lam_grid))
assert np.all(mean_a + mean_b > 1)

# Test: sparse limit with its first correction, and thick limit
for n in (2, 3, 4):
    x = column_probability(F63, 1e12)
    lam = x**(1 / n)
    t_F = quantile(F63, n, 1e12)
    fd = numeric_slope(lambda t: hazard(t, n, 1e12), t_F)
    assert abs(fd / (n * alpha) - (1 - lam / 2)) < lam**2 + 1e-6
log_inv_x = -np.log(column_probability(F63, N_cols))
n_thick = 1000 * log_inv_x
t_F = quantile(F63, n_thick, N_cols)
fd = numeric_slope(lambda t: hazard(t, n_thick, N_cols), t_F)
thick = alpha * log_inv_x * np.log(n_thick / log_inv_x)
assert abs(fd / thick - 1) < 0.005

# Test: area scaling of the life
T63 = quantile(F63, n_cells, N_cols)
beta63 = slope_formula(F63, n_cells, N_cols)
area_exp = np.log(quantile(F63, n_cells, N_cols * 1.001)
                  / quantile(F63, n_cells, N_cols / 1.001))
area_exp /= 2 * np.log(1.001)
assert abs(area_exp * beta63 + 1) < 1e-4


# Winding paths: clusters of face-sharing defective cells
def spanning_clusters(n, lam, repeats, side=1000):
    counts = []
    for _ in range(repeats):
        cells = rng.random((n, side, side), dtype=np.float32) < lam
        labels, _ = ndimage.label(cells)
        first = labels[0][labels[0] > 0]
        last = labels[-1][labels[-1] > 0]
        counts.append(np.intersect1d(first, last).size)
    return np.array(counts)


assert abs(N_cols - 1000**2) < 1e-3   # same number of columns as the device, but square
pair_count = spanning_clusters(2, 0.01, 1).sum()
assert abs(pair_count - N_cols * 0.01**2) < 50   # five sigma


def winding(n, lam_low, lam_high, rep_low, rep_high):
    low = spanning_clusters(n, lam_low, rep_low).sum()
    high = spanning_clusters(n, lam_high, rep_high).sum()
    assert low >= 5 and high >= 5
    span = np.log(lam_high / lam_low)
    exponent = np.log((high / rep_high) / (low / rep_low)) / span
    error = np.sqrt(1 / low + 1 / high) / span
    lam_one = lam_low * (low / rep_low)**(-1 / exponent)
    return low / rep_low, high / rep_high, exponent, error, lam_one


wind5 = winding(5, 0.07, 0.10, 8, 4)
wind10 = winding(10, 0.16, 0.19, 16, 4)
assert wind10[2] - wind5[2] > 2 * np.hypot(wind10[3], wind5[3])
lam63 = column_probability(F63, N_cols)**(1 / n_cells)
u63 = -np.log1p(-lam63)
assert wind10[4] < lam63
T63_wind = tau * (-np.log1p(-wind10[4]))**(1 / alpha)
beta_wind = alpha * wind10[2] * g_factor(wind10[4])
beta_wind_err = alpha * wind10[3] * g_factor(wind10[4])
cube_low = (spanning_clusters(100, 0.28, 5, 100) > 0).sum()
cube_high = (spanning_clusters(100, 0.34, 5, 100) > 0).sum()
assert cube_low == 0 and cube_high == 5

# Spacing scatter between devices: field and path length both vary
sigma_s = 0.5        # nm
field_acc = 4.0      # cm/MV
field = 10 * voltage / spacing    # MV/cm; 1 V/nm = 10 MV/cm
s_grid = np.linspace(spacing - 6 * sigma_s, spacing + 6 * sigma_s, 2001)
weight = np.exp(-0.5 * ((s_grid - spacing) / sigma_s)**2)
weight /= weight.sum()
tau_s = tau * np.exp(-field_acc * (10 * voltage / s_grid - field))


def population_hazard(t):
    H = hazard(t, s_grid / cell, N_cols, tau_s)
    return -np.log1p(-np.sum(weight * (-np.expm1(-H))))


def population_time(F):
    target = np.log(-np.log1p(-F))
    y = brentq(lambda y: np.log(population_hazard(
        T63 * np.exp(y))) - target, -12, 3)
    return T63 * np.exp(y)


T63_pop = population_time(F63)
beta_pop = numeric_slope(population_hazard, T63_pop)
assert beta_pop < beta63

# Pre-existing defects
u_initial = 0.02
T63_pre = tau * (u63 - u_initial)**(1 / alpha)


def pre_hazard(t):
    return hazard(t, n_cells, N_cols, tau, u_initial)


assert abs(pre_hazard(T63_pre) - 1) < 1e-6
beta_pre = numeric_slope(pre_hazard, T63_pre)

# Temperature scatter
E_act, sigma_T = 0.6, 2.0         # eV, K
k_eV = constants.k / constants.e
scatter_T = E_act * sigma_T / (k_eV * temperature**2)
scatter_s = field_acc * field * sigma_s / spacing
scatter_model = np.pi / np.sqrt(6) / beta63

ppm = 1e-6
T_ppm = quantile(ppm, n_cells, N_cols)
T_ppm_line = T63 * (-np.log1p(-ppm))**(1 / beta63)
T63_sparse = tau * N_cols**(-1 / (n_cells * alpha))

print(f"spacing {spacing:.0f} nm, cell {cell:.0f} nm, n = {n_cells}")
print(f"line length {line_length/1e3:.0f} um, height {line_height:.0f} nm")
print(f"columns N = {N_cols:.3e}; alpha = {alpha}; tau = {tau:.1e} s")
print(f"voltage {voltage:.0f} V, field {field:.2f} MV/cm, "
      f"temperature {temperature:.0f} K")
print(f"thrown defects (N=100, n=3, u=0.25): F = {F_sim:.4f}")
print(f"  formula F = {F_law:.4f}, standard error {F_err:.4f}")
print(f"cell probability at 63.2% failed = {lam63:.4f}")
print(f"mean defects per cell at 63.2% failed = {u63:.4f}")
print(f"factor g at 63.2% failed = {g_factor(lam63):.4f}")
print(f"63.2% life = {T63:.4e} s = {T63/3600:.3f} h")
print(f"63.2% life, sparse limit = {T63_sparse:.4e} s")
print(f"slope at 63.2% = {beta63:.4f}; n*alpha = {n_cells*alpha:.4f}")
print(f"slope at 1 ppm = {slope_formula(ppm, n_cells, N_cols):.4f}")
print(f"1 ppm life = {T_ppm:.3f} s; "
      f"straight-line extrapolation = {T_ppm_line:.3f} s")
print(f"d ln(life)/d ln(N) at 63.2% = {area_exp:.4f}")
print("n, cell probability, slope at 63.2%, n*alpha, 63.2% life in s:")
for n in (1, 2, 3, 5, 8, 10, 15, 20, 40):
    lam = column_probability(F63, N_cols)**(1 / n)
    print(f"  {n:2d}  {lam:.3e}  {slope_formula(F63, n, N_cols):.4f}"
          f"  {n*alpha:.2f}  {quantile(F63, n, N_cols):.3e}")
print(f"thick limit, n = {n_thick:.0f}: slope {fd:.3f}, "
      f"log law {thick:.3f}")
print("Winding paths (mean spanning clusters per square lattice):")
print(f"  n=5: {wind5[0]:.2f} at lam=0.07, {wind5[1]:.2f} at 0.10")
print(f"  n=5: d ln H/d ln lam = {wind5[2]:.2f} +- {wind5[3]:.2f}")
print(f"  n=10: {wind10[0]:.2f} at lam=0.16, {wind10[1]:.2f} at 0.19")
print(f"  n=10: d ln H/d ln lam = {wind10[2]:.2f} +- {wind10[3]:.2f}")
print(f"  n=10: cell probability at H=1: {wind10[4]:.4f}")
print(f"  n=10: 63.2% life {T63_wind:.3e} s, slope "
      f"{beta_wind:.2f} +- {beta_wind_err:.2f}")
print(f"100-cell cubes spanning: {cube_low} of 5 at lam=0.28, "
      f"{cube_high} of 5 at 0.34")
print(f"Spacing scatter {sigma_s} nm, acceleration {field_acc} cm/MV:")
print(f"  63.2% life {T63_pop:.3e} s, slope {beta_pop:.3f}")
print(f"  1 ppm life {population_time(ppm):.3e} s")
print(f"Pre-existing defects {u_initial} per cell: "
      f"life {T63_pre:.3e} s, slope {beta_pre:.3f}")
print(f"Temperature scatter {sigma_T} K, activation {E_act} eV")
print(f"standard deviation of ln(life): model {scatter_model:.3f}, "
      f"field {scatter_s:.3f}, temperature {scatter_T:.3f}")
print("verified")
```

Running it gives:

```
spacing 20 nm, cell 2 nm, n = 10
line length 100 um, height 40 nm
columns N = 1.000e+06; alpha = 0.4; tau = 1.0e+05 s
voltage 10 V, field 5.00 MV/cm, temperature 398 K
thrown defects (N=100, n=3, u=0.25): F = 0.6637
  formula F = 0.6632, standard error 0.0061
cell probability at 63.2% failed = 0.2512
mean defects per cell at 63.2% failed = 0.2893
factor g at 63.2% failed = 0.8623
63.2% life = 4.5004e+03 s = 1.250 h
63.2% life, sparse limit = 3.1623e+03 s
slope at 63.2% = 3.4493; n*alpha = 4.0000
slope at 1 ppm = 3.8711
1 ppm life = 108.440 s; straight-line extrapolation = 81.993 s
d ln(life)/d ln(N) at 63.2% = -0.2899
n, cell probability, slope at 63.2%, n*alpha, 63.2% life in s:
   1  1.000e-06  0.4000  0.40  1.000e-10
   2  1.000e-03  0.7996  0.80  3.166e-03
   3  1.000e-02  1.1940  1.20  1.013e+00
   5  6.310e-02  1.9355  2.00  1.084e+02
   8  1.778e-01  2.8969  3.20  1.697e+03
  10  2.512e-01  3.4493  4.00  4.500e+03
  15  3.981e-01  4.6053  6.00  1.836e+04
  20  5.012e-01  5.5378  8.00  4.034e+04
  40  7.079e-01  8.1241  16.00  1.681e+05
thick limit, n = 13816: slope 38.196, log law 38.174
Winding paths (mean spanning clusters per square lattice):
  n=5: 2.88 at lam=0.07, 30.75 at 0.10
  n=5: d ln H/d ln lam = 6.64 +- 0.64
  n=10: 0.62 at lam=0.16, 8.50 at 0.19
  n=10: d ln H/d ln lam = 15.19 +- 2.09
  n=10: cell probability at H=1: 0.1650
  n=10: 63.2% life 1.381e+03 s, slope 5.54 +- 0.76
100-cell cubes spanning: 0 of 5 at lam=0.28, 5 of 5 at 0.34
Spacing scatter 0.5 nm, acceleration 4.0 cm/MV:
  63.2% life 4.893e+03 s, slope 1.509
  1 ppm life 4.194e+01 s
Pre-existing defects 0.02 per cell: life 3.762e+03 s, slope 3.211
Temperature scatter 2.0 K, activation 0.6 eV
standard deviation of ln(life): model 0.372, field 0.500, temperature 0.088
verified
```
